# What mean waiting times keep and lose in kinetic Monte Carlo: a numerical check

```python
"""
Result under test: in a Markov jump process, replace each exponential wait by
its mean. Long-run time averages and mean first-passage times are unchanged,
but the first-passage variance loses sum_i n_i tau_i^2.
  tau_i : mean wait in state i = 1 / (total exit rate)
  n_i   : expected visits to state i before absorption
  T, S  : passage time with exponential waits, and with mean waits
On a one-way chain S is a fixed number, so its variance is falsely zero.
Example: filling of one row at an MoS2 edge, with round model parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm

rng = np.random.default_rng(12345)


def race(states, rates):
    """One independent exponential clock per exit; the first to ring wins."""
    with np.errstate(divide="ignore"):
        scale = 1.0 / rates
    clocks = rng.standard_exponential((len(states), rates.shape[1]))
    clocks = clocks * scale[states]
    winner = clocks.argmin(axis=1)
    return clocks[np.arange(len(states)), winner], winner


def passage(rates):
    """Moments from state 0; the last column of rates leads to absorption."""
    n = len(rates)
    exits = rates.sum(axis=1)
    tau = 1.0 / exits
    generator = rates[:, :n] - np.diag(exits)
    hop = np.eye(n) - rates[:, :n] / exits[:, None]
    mean = np.linalg.solve(-generator, np.ones(n))
    second_T = np.linalg.solve(-generator, 2 * mean)
    second_S = np.linalg.solve(hop, 2 * tau * mean - tau**2)
    visits = np.linalg.solve(hop.T, np.eye(n)[0])
    return {"mean": mean[0], "var_T": second_T[0] - mean[0]**2,
            "var_S": second_S[0] - mean[0]**2,
            "lost": visits @ tau**2, "jumps": visits.sum()}


# --- Branched first passage: simulated races against the formulas ---
branched = np.array([[0, 2, 1, 0], [1, 0, 3, 0.5], [4, 1, 0, 1.0]])
theory = passage(branched)
copies = 300000
state = np.zeros(copies, dtype=int)
time_T, time_S = np.zeros(copies), np.zeros(copies)
active = np.arange(copies)
while len(active):
    here = state[active]
    wait, target = race(here, branched)
    time_T[active] += wait
    time_S[active] += 1.0 / branched.sum(axis=1)[here]
    state[active] = target
    active = active[target != 3]
# Statistical errors of these moments are below about half a per cent.
assert abs(time_T.mean() / theory["mean"] - 1) < 0.015
assert abs(time_S.mean() / theory["mean"] - 1) < 0.015
assert abs(time_T.var() / theory["var_T"] - 1) < 0.03
assert abs(time_S.var() / theory["var_S"] - 1) < 0.03
assert abs(np.mean((time_T - time_S)**2) / theory["lost"] - 1) < 0.03

# The wait does not depend on which exit wins.
wait, target = race(np.zeros(300000, dtype=int), branched)
for exit_state in (1, 2):
    assert abs(wait[target == exit_state].mean() * 3.0 - 1) < 0.02

# Explicit sum over paths for a two-state loop with return probability 1/4.
loop = passage(np.array([[0, 2, 0], [1, 0, 3.0]]))
rounds = np.arange(1, 200)
weight = 0.75 * 0.25**(rounds - 1)
path_time = rounds * (1 / 2 + 1 / 4)
path_var = weight @ path_time**2 - (weight @ path_time)**2
assert abs(path_var - loop["var_S"]) < 1e-12

# Variance split and lower bound on the loss, on random networks.
for _ in range(200):
    net = passage(rng.random((4, 5)) + 0.01)
    assert abs(net["var_S"] + net["lost"] - net["var_T"]) < 1e-9 * net["var_T"]
    assert net["lost"] >= net["mean"]**2 / net["jumps"] * (1 - 1e-10)

# --- Long-run averages on a network without absorption ---
ergodic = np.array([[0, 2, 1], [1, 0, 3], [4, 1, 0.0]])
tau = 1.0 / ergodic.sum(axis=1)
generator = ergodic - np.diag(1.0 / tau)
stationary = np.linalg.lstsq(np.vstack([generator.T, np.ones(3)]),
                             np.array([0, 0, 0, 1.0]), rcond=None)[0]
jump_matrix = ergodic * tau[:, None]
visit_share = np.linalg.matrix_power(jump_matrix, 500)[0]
weighted = visit_share * tau / (visit_share @ tau)
assert np.allclose(weighted, stationary, atol=1e-10)

copies, jumps = 20000, 400
state = np.zeros(copies, dtype=int)
occupied_T, occupied_S = np.zeros(3), np.zeros(3)
integral_T, integral_S = np.zeros(copies), np.zeros(copies)
deviation = np.array([1.0, 0, 0]) - stationary[0]
events_01 = 0
for _ in range(jumps):
    wait, target = race(state, ergodic)
    occupied_T += np.bincount(state, weights=wait, minlength=3)
    occupied_S += np.bincount(state, weights=tau[state], minlength=3)
    integral_T += deviation[state] * wait
    integral_S += deviation[state] * tau[state]
    events_01 += np.count_nonzero((state == 0) & (target == 1))
    state = target
share_T = occupied_T / occupied_T.sum()
share_S = occupied_S / occupied_S.sum()
# The common starting state leaves a bias of order 1/jumps.
assert np.allclose(share_T, stationary, atol=0.005)
assert np.allclose(share_S, stationary, atol=0.005)
flux = stationary[0] * ergodic[0, 1]
assert abs(events_01 / occupied_T.sum() / flux - 1) < 0.01
assert abs(events_01 / occupied_S.sum() / flux - 1) < 0.01
# Extra growth of the variance of a time integral under the true clock.
mean_duration = occupied_T.sum() / copies
extra_seen = (integral_T.var() - integral_S.var()) / mean_duration
extra_formula = stationary @ (tau * deviation**2)
assert abs(extra_seen / extra_formula - 1) < 0.10

# --- Worked example: row filling at an MoS2 edge ---
k_B = const.k / const.e                       # eV/K
temperature = 1000.0                          # K
prefactor = 1e13                              # 1/s
barrier_start, barrier_kink = 2.2, 1.8        # eV
sites = 20
lattice = 0.32                                # nm, rough
driving_force = 0.3                           # eV per unit added at a kink


def row_rates(T, length, back_ratio=0.0):
    rates = np.zeros((length, length + 1))
    kink = prefactor * np.exp(-barrier_kink / (k_B * T))
    for filled in range(length):
        rates[filled, filled + 1] = kink
        if filled > 0:
            rates[filled, filled - 1] = back_ratio * kink
    rates[0, 1] = prefactor * np.exp(-barrier_start / (k_B * T))
    return rates


rates = row_rates(temperature, sites)
rate_start, rate_kink = rates[0, 1], rates[1, 2]
tau_start, tau_kink = 1 / rate_start, 1 / rate_kink
row = passage(rates)
mean_row = tau_start + (sites - 1) * tau_kink
var_row = tau_start**2 + (sites - 1) * tau_kink**2
sd_row = np.sqrt(var_row)
cv2 = var_row / mean_row**2
assert abs(row["var_S"]) < 1e-11 * mean_row**2

# Moments again, by quadrature of the survival probability.
grid = np.linspace(0, 40, 8001) * mean_row
inner = rates[:, :sites] - np.diag(rates.sum(axis=1))
step = expm(inner * (grid[1] - grid[0]))
vector = np.eye(sites)[0]
survival = []
for _ in grid:
    survival.append(vector.sum())
    vector = vector @ step
survival = np.array(survival)
quad_mean = simpson(survival, x=grid)
quad_var = 2 * simpson(grid * survival, x=grid) - quad_mean**2
assert abs(quad_mean / mean_row - 1) < 1e-4
assert abs(quad_var / var_row - 1) < 1e-4
late_index = int(np.argmin(abs(grid - 2 * mean_row)))
late = survival[late_index]

# Equal steps: the squared relative spread is one over the number of steps.
equal = np.zeros((sites, sites + 1))
equal[np.arange(sites), np.arange(sites) + 1] = 3.0
equal_row = passage(equal)
equal_cv = np.sqrt(equal_row["var_T"]) / equal_row["mean"]
assert abs(equal_cv**2 * sites - 1) < 1e-10


# Repeated rows: number completed, from a counting master equation.
def cycle(count_field):
    matrix = inner.copy()
    matrix[-1, 0] += rate_kink * np.exp(count_field)
    return matrix


duration = 100 * mean_row
h = 0.01
log_g = [np.log(expm(cycle(s) * duration)[0].sum()) for s in (-h, 0.0, h)]
count_mean = (log_g[2] - log_g[0]) / (2 * h)
count_var = (log_g[2] - 2 * log_g[1] + log_g[0]) / h**2
# The long-time laws omit constants of order one row.
assert abs(count_mean / 100 - 1) < 0.01
assert abs(count_var / (duration * var_row / mean_row**3) - 1) < 0.03

# Fixed-time probability of a bare edge, at two phases of the mean cycle.
bare_share = tau_start / mean_row
wait_ends = np.cumsum(1 / rates.sum(axis=1))
bare_true, bare_clock = [], []
for phase in (0.5, 0.9):
    bare_true.append(expm(cycle(0.0) * (100 + phase) * mean_row)[0, 0])
    bare_clock.append(int(np.searchsorted(wait_ends, phase * mean_row) == 0))
assert np.allclose(bare_true, bare_share, atol=1e-6)
assert bare_clock[0] != bare_clock[1]

# --- Sizes of neglected effects ---
# Detachment model: a lone first unit detaches at the same rate as a kink unit,
# and a finished row loses no units. The mean-clock spread with detachment
# depends strongly on both assumptions.
back_ratio = np.exp(-driving_force / (k_B * temperature))
reversible = passage(row_rates(temperature, sites, back_ratio))
assert 0 < reversible["var_S"] < reversible["var_T"]
longer = passage(row_rates(temperature, 2 * sites))
hotter = passage(row_rates(temperature + 5, sites))
quantum = 0.04                                # eV, barrier-top mode
tunnelling = 1 + (quantum / (k_B * temperature))**2 / 24
extra_barrier = 0.6                           # eV, start away from the end
other_starts = (sites - 1) * np.exp(-extra_barrier / (k_B * temperature))
pressure = 1e-3                               # Torr
unit_mass = 144 * const.atomic_mass           # one MoO3 unit
arrival = pressure * const.torr / np.sqrt(
    2 * np.pi * unit_mass * const.k * temperature)
capture_area = rate_kink / arrival * 1e18     # nm^2

row_height = lattice * np.sqrt(3) / 2
speed = row_height / mean_row
ms = 1e3


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("SIMULATED TESTS (model time units)")
show("branched passage, mean, formula", theory["mean"])
show("branched variance, true clock, formula", theory["var_T"])
show("branched variance, true clock, simulated", time_T.var())
show("branched variance, mean clock, formula", theory["var_S"])
show("branched variance, mean clock, simulated", time_S.var())
show("branched variance lost, formula", theory["lost"])
show("share of time in state 0, master equation", stationary[0])
show("share of time in state 0, true clock", share_T[0])
show("share of time in state 0, mean clock", share_S[0])
print("EXAMPLE INPUTS")
show("temperature", temperature, "K")
show("prefactor", prefactor, "1/s")
show("barrier to start a row", barrier_start, "eV")
show("barrier to add at the kink", barrier_kink, "eV")
show("sites in the row", sites, form="d")
show("lattice spacing, rough", lattice, "nm")
print("EXAMPLE RESULTS")
show("thermal energy", k_B * temperature, "eV")
show("rate to start a row", rate_start, "1/s")
show("rate to add at the kink", rate_kink, "1/s")
show("mean wait to start", tau_start * ms, "ms")
show("mean wait per kink step", tau_kink * ms, "ms")
show("mean row time, both clocks", mean_row * ms, "ms")
show("row-time variance, true clock", var_row * ms**2, "ms^2")
show("row-time std deviation, true clock", sd_row * ms, "ms")
show("row-time std deviation, mean clock",
     np.sqrt(max(row["var_S"], 0)) * ms, "ms", ".4f")
show("relative spread, true clock", np.sqrt(cv2))
show("relative spread for 20 equal steps", equal_cv)
show("share of variance from the start step", tau_start**2 / var_row)
show("chance of a row over twice the mean", late)
show("row height", row_height, "nm")
show("growth speed", speed, "nm/s")
show("growth speed, converted", speed * 10, "angstrom/s")
show("duration of 100 mean row times", duration, "s")
show("mean rows completed in that time", count_mean)
show("std deviation of rows completed", np.sqrt(count_var))
show("std deviation of edge position",
     np.sqrt(count_var) * row_height, "nm")
show("long-run share of time with bare edge", bare_share)
for phase, p_true, p_clock in zip((0.5, 0.9), bare_true, bare_clock):
    print(f"bare-edge probability at {100 + phase} mean row times: "
          f"true {p_true:.4f}, mean clock {p_clock}")
print("NEGLECTED EFFECTS")
show("driving force per kink unit", driving_force, "eV")
show("detachment/attachment rate ratio", back_ratio)
show("with detachment: mean row time", reversible["mean"] * ms, "ms")
show("with detachment: std dev, true clock",
     np.sqrt(reversible["var_T"]) * ms, "ms")
show("with detachment: std dev, mean clock",
     np.sqrt(reversible["var_S"]) * ms, "ms")
show("40 sites: mean row time", longer["mean"] * ms, "ms")
show("40 sites: relative spread", np.sqrt(longer["var_T"]) / longer["mean"])
show("5 K hotter: change of mean row time",
     100 * (hotter["mean"] / mean_row - 1), "%")
show(f"tunnelling rate factor ({quantum} eV mode)", tunnelling)
show(f"other starts per wait (+{extra_barrier} eV)", other_starts)
show(f"kink supply area at {pressure} Torr, full sticking",
     capture_area, "nm^2")
print("done: every assertion held")
```

Printed output:

```
SIMULATED TESTS (model time units)
branched passage, mean, formula: 2.794
branched variance, true clock, formula: 6.876
branched variance, true clock, simulated: 6.897
branched variance, mean clock, formula: 6.133
branched variance, mean clock, simulated: 6.154
branched variance lost, formula: 0.7435
share of time in state 0, master equation: 0.4474
share of time in state 0, true clock: 0.4481
share of time in state 0, mean clock: 0.4484
EXAMPLE INPUTS
temperature: 1000 K
prefactor: 1e+13 1/s
barrier to start a row: 2.2 eV
barrier to add at the kink: 1.8 eV
sites in the row: 20
lattice spacing, rough: 0.32 nm
EXAMPLE RESULTS
thermal energy: 0.08617 eV
rate to start a row: 81.75 1/s
rate to add at the kink: 8480 1/s
mean wait to start: 12.23 ms
mean wait per kink step: 0.1179 ms
mean row time, both clocks: 14.47 ms
row-time variance, true clock: 149.9 ms^2
row-time std deviation, true clock: 12.24 ms
row-time std deviation, mean clock: 0.0000 ms
relative spread, true clock: 0.8459
relative spread for 20 equal steps: 0.2236
share of variance from the start step: 0.9982
chance of a row over twice the mean: 0.1128
row height: 0.2771 nm
growth speed: 19.15 nm/s
growth speed, converted: 191.5 angstrom/s
duration of 100 mean row times: 1.447 s
mean rows completed in that time: 99.86
std deviation of rows completed: 8.455
std deviation of edge position: 2.343 nm
long-run share of time with bare edge: 0.8452
bare-edge probability at 100.5 mean row times: true 0.8452, mean clock 1
bare-edge probability at 100.9 mean row times: true 0.8452, mean clock 0
NEGLECTED EFFECTS
driving force per kink unit: 0.3 eV
detachment/attachment rate ratio: 0.03077
with detachment: mean row time: 14.93 ms
with detachment: std dev, true clock: 12.64 ms
with detachment: std dev, mean clock: 2.243 ms
40 sites: mean row time: 16.83 ms
40 sites: relative spread: 0.7281
5 K hotter: change of mean row time: -11.61 %
tunnelling rate factor (0.04 eV mode): 1.009
other starts per wait (+0.6 eV): 0.01798
kink supply area at 0.001 Torr, full sticking: 9.161 nm^2
done: every assertion held
```
